# Trapped Oxide Charge and Centroid from Two-Polarity Fowler-Nordheim Shifts, part 2

The amount and position of charge trapped in an insulator, between a gate at $x=0$ and silicon at $x=t$, are sought from shifts of its tunnelling current-voltage curves. The charge is $\rho(x)$ per unit volume and $Q$ per unit area; $\varepsilon(x)$ is the permittivity, $\varepsilon_1$ in the gate layer and $\varepsilon_0$ in vacuum. The displacement $D$ is positive toward the silicon, and the voltage $V$ is gate minus silicon. The elastance from the gate is $s(x)=\int_0^x dx'/\varepsilon(x')$, with $S=s(t)$ and mean $\bar s$ over the charge. In general,

$$V=D(0)\,S+\int_0^t\rho(x)\,[S-s(x)]\,dx . \tag{7}$$

For gate injection, $D(0)<0$, the barrier above the injector's Fermi level and the WKB transmission at energy $E$ are

$$U(x)=\Phi(x)+e\int_0^x\frac{D(x')}{\varepsilon(x')}\,dx' , \tag{9}$$

$$T(E)=\exp\left[-\frac{2}{\hbar}\int_{U>E}\sqrt{2m\,(U-E)}\;dx\right], \tag{10}$$

where $\Phi$ is the barrier without field, $m$ the tunnelling mass and $e$ the elementary charge. The current density $J$ sums $T$ over energy. If no trapped charge lies before the exit point, where $U=E$, fixed $J$ fixes $D$ at the injector, even with an image force. At fixed $J$, trapping shifts $V$ by $\Delta V_+$ for a positive gate (silicon injects) and $\Delta V_-$ for a negative gate (gate injects). For charge beyond both tunnelling paths,

$$\Delta V_+=-Q\,\bar s,\qquad \Delta V_-=Q\,(S-\bar s). \tag{12}$$

$$Q=\frac{\Delta V_--\Delta V_+}{S}. \tag{13}$$

$$\bar s=S\,\frac{\Delta V_+}{\Delta V_+-\Delta V_-}. \tag{14}$$

The example has a metal gate, 20 nm of Al₂O₃, 1 nm of SiO₂ and p-type silicon at 300 K. Relative permittivities are 9.0 and 3.9, and tunnelling masses 0.25 and 0.40 $m_0$ (free-electron mass). Barriers are 3.0 eV from gate to Al₂O₃, 2.8 eV from silicon to Al₂O₃ and 3.1 eV from silicon to SiO₂; $\varepsilon_0S=2.479$ nm. The main charge, $3\times10^{12}$ electrons/cm² between 7 and 13 nm, centred at 9.0 nm, has $Q/\varepsilon_0=-0.543$ V/nm and gives shifts of 0.543 V and −0.803 V. Before trapping, from $10^{-8}$ to $10^{-6}$ A/cm², the voltage goes from 8.12 to 9.07 V for a positive gate and from −10.85 to −12.35 V for a negative gate.

### A charge sheet in the tunnelling path

Let electrons tunnel from the gate into a uniform layer of permittivity $\varepsilon_1$, mass $m$ and barrier $\Phi$. Before trapping, the field has magnitude $F=|D(0)|/\varepsilon_1$, and the barrier at the Fermi level is

$$U_0(x)=\Phi-eFx=\Phi\left(1-\frac{x}{y}\right),\qquad y=\frac{\Phi}{eF}. \tag{21}$$

Here $y$ is the exit distance, assumed to lie inside the layer. The exponent of (10) at $E=0$ is

$$A=\frac{2\sqrt{2m\Phi}}{\hbar}\int_0^y\sqrt{1-\frac{x}{y}}\,dx=\frac{4\sqrt{2m\Phi}\,y}{3\hbar}=\frac{B}{F},\qquad B=\frac{4\sqrt{2m}\,\Phi^{3/2}}{3e\hbar}. \tag{22}$$

This is the Fowler-Nordheim exponent. For the gate barrier of the example $B=177$ MV/cm. The exponent is large at working fields, so the current is a sensitive marker of the field.

Now place a sheet $Q$ at $d<y$. To keep the current, the displacement at the gate must change by some amount $\delta D$. Beyond the sheet the displacement changes by $\delta D+Q$. From (9), the barrier changes by

$$\delta U(x)=\frac{e}{\varepsilon_1}\left[x\,\delta D+(x-d)\,Q\,\theta(x-d)\right], \tag{23}$$

where $\theta$ is 1 for positive argument and 0 otherwise. To first order the exponent changes by

$$\delta A=\frac{\sqrt{2m}}{\hbar}\int_0^y\frac{\delta U(x)}{\sqrt{U_0(x)}}\,dx . \tag{24}$$

The displacement of the exit point adds nothing at this order, because the integrand of $A$ vanishes there.

Holding $\delta A=0$ stands for holding the current. It assumes that the current is carried near the Fermi level and that the exponent controls its change. The condition reads

$$\delta D\int_0^y\frac{x\,dx}{\sqrt{1-x/y}}+Q\int_d^y\frac{(x-d)\,dx}{\sqrt{1-x/y}}=0 . \tag{25}$$

Put $w=1-x/y$ and $a=d/y$. The first integral is

$$y^2\int_0^1\frac{1-w}{\sqrt w}\,dw=y^2\left(2-\frac23\right)=\frac43\,y^2 . \tag{26}$$

In the second, $x-d=y(1-a-w)$, and $w$ runs from 0 to $1-a$:

$$y^2\int_0^{1-a}\frac{1-a-w}{\sqrt w}\,dw=y^2\left(2-\frac23\right)(1-a)^{3/2}=\frac43\,y^2(1-a)^{3/2}. \tag{27}$$

The common factor cancels in (25), which leaves

$$\delta D=-g\,Q,\qquad g=\left(1-\frac dy\right)^{3/2}. \tag{28}$$

At $d=y$ the weight $g$ vanishes, and the fixed-displacement rule of Part I is recovered. At $d=0$ it is 1: the displacement beyond the sheet stays fixed, and the gate's surface charge compensates the sheet.

The accuracy of the WKB weight can be judged from the wave equation. For $F=5$ MV/cm and $y=6.0$ nm, the Al₂O₃ was cut into steps of constant potential 0.02 nm wide, with $\psi$ and $m^{-1}d\psi/dx$ matched at each step and an outgoing plane wave at the end. The response of the transmission to a weak sheet gives $g=0.648$, 0.351 and 0.122 at $d=1.5$, 3.0 and 4.5 nm. Equation (28) gives 0.650, 0.354 and 0.125. The differences, at most 0.003, come mainly from the numerical treatment, which uses finite steps and joins a plane wave to a sloping potential at the end. They do not measure the smaller error of (28) itself.

### What the extraction then reports

Inserting (28) into (7) gives the shift for gate injection,

$$\Delta V_-=-gQS+Q[S-s(d)]=Q\,[S(1-g)-s(d)]. \tag{29}$$

The sheet is far from the silicon, so for the other polarity $\Delta V_+=-Q\,s(d)$ still holds. If (13) and (14) are applied without knowledge of the difficulty, they give

$$Q_{\rm app}=Q(1-g),\qquad x_{\rm app}=\varepsilon_1\frac{-\Delta V_+}{Q_{\rm app}}=\frac{d}{1-g}. \tag{30}$$

The charge is underestimated, and its position is moved away from the gate. For $d\ll y$, $1-g\approx3d/(2y)$. The apparent charge then tends to zero, while the apparent position tends to $2y/3$.

Between the limits the apparent position rises steadily. The quantity $(1-g)/a$ is the average of $\tfrac32\sqrt{1-a'}$ over $0<a'<a$. This function decreases, so its average decreases as the interval grows, from $3/2$ at $a=0$ to 1 at $a=1$. Its reciprocal is $x_{\rm app}/y$. Thus

$$\tfrac23\,y<x_{\rm app}<y\qquad(0<d<y). \tag{31}$$

The lower limit extends to distributed charge of one sign in the gate layer, outside the silicon path. To first order the sheets add, with $g=0$ beyond $y$, and

$$x_{\rm app}=\frac{\int\rho(x)\,x\,dx}{\int\rho(x)\,[1-g(x)]\,dx}. \tag{32}$$

This is an average of $x/[1-g(x)]$ with weights $\rho(1-g)$ of one sign, and each averaged value is at least $2y/3$. An extracted centroid near two thirds of the exit distance therefore gives little information about how close to the gate the charge lies. In a single uniform film, reflection gives the same statement for distances measured from the silicon.

### Parallel shifts are necessary but not sufficient

Equation (29) depends on current through $y$. From (28),

$$\frac{\partial g}{\partial y}=\frac32\sqrt{1-\frac dy}\;\frac{d}{y^2}>0 . \tag{33}$$

A larger current needs a larger field, hence a shorter $y$ and a smaller $g$. The bracket in (29) is positive, because $1-g\ge d/y$ and $S>y/\varepsilon_1$. It grows as $g$ falls, so $|\Delta V_-|$ grows with current. A sheet inside the path thus makes the shift non-parallel.

Parallel shifts, however, do not prove that the charge lies beyond both paths. If the barrier height above the injector's Fermi level is unchanged, a sheet on an injecting interface leaves the displacement just beyond it fixed at fixed current, so that polarity shows no shift. The opposite polarity shows none either: its field is fixed at the far electrode, and the sheet lies at zero elastance from the electrode that bounds it. Two curves that do not move are parallel. In the example, the whole charge of $3\times10^{12}$ electrons/cm² was placed as a sheet 0.02 nm from either electrode. The largest shift in either polarity at $10^{-7}$ A/cm², computed as in Part I, was 9 mV. This figure treats the electrodes as ideal. A sheet at the silicon lowers the field inside the silicon, which reduces the band bending and raises the barrier above the Fermi level by 20 to 30 meV. A Thomas-Fermi estimate of the kind given in (36) then puts $\Delta V_+$ near 0.1 V and adds about 30 mV to $|\Delta V_-|$, so roughly a tenth of such a charge is counted. A charge beyond both paths would make the two shifts differ by $|Q|S=0.543\times2.479=1.35$ V. The method measures charge in the interior of the insulator and is nearly blind to charge at its contacts with the electrodes. The inner boundary between Al₂O₃ and SiO₂ is a different case: it lies 1 nm from the silicon, inside the tunnelling path, and charge there is counted in part.

A less extreme case is a sheet of $10^{12}$ electrons/cm² at 2.0 nm from the gate, for which $Q/\varepsilon_0=-0.181$ V/nm. At $10^{-7}$ A/cm² the exit distance before trapping is 5.79 nm, so

$$g=\left(1-\frac{2.0}{5.79}\right)^{3/2}=0.530 . \tag{34}$$

Equation (30) predicts an apparent charge of $4.7\times10^{11}$ electrons/cm² at 4.25 nm. The energy-integrated current gives shifts of 40.2 mV and −166.6 mV, from which

$$\frac{Q_{\rm app}}{\varepsilon_0}=\frac{-0.1666-0.0402}{2.479}=-0.0834\ \text{V/nm}. \tag{35}$$

This is $4.6\times10^{11}$ electrons/cm², at $9.0\times0.0402/0.0834=4.34$ nm. The simple law agrees to about 2% in both quantities. More than half of the charge is missed, and its distance from the gate is more than doubled. The lower limit $2y/3$ is 3.86 nm.

The warning sign is weak. Between $10^{-8}$ and $10^{-6}$ A/cm², $\Delta V_-$ goes from −155.9 to −178.6 mV, a drift of 23 mV over two decades of current. If the shift at each current has an independent error of 10 mV, the difference has an error of 14 mV. The drift is then only 1.6 standard deviations. Parallelism is a useful requirement when the voltage errors are much smaller than the drift that (29) predicts for charge in the path.

The thickness of the insulator sets a further limit. At $10^{-7}$ A/cm² the exit distances from gate and silicon are 5.79 and 5.98 nm. Of the 21 nm stack, about 9 nm lies beyond both paths. If the two distances add up to more than the thickness, no such region is left.

### Effects outside the ideal relations

**Electrode drops.** With a negative gate, fixed current fixes $D(0)$, but $D(t)=D(0)+Q$ becomes more negative. The p-type silicon is in hole accumulation and must bend its bands further. A degenerate Thomas-Fermi estimate gives the size. Let $\eta$ be the local Fermi energy of the holes, with density $p=C\eta^{3/2}$ and $C=(2m_h)^{3/2}/(3\pi^2\hbar^3)$. In equilibrium the sum of $\eta$ and the electrostatic energy of a hole is constant, so the force of the field on a hole equals the gradient of $\eta$. Multiplying Poisson's equation by the field and integrating from the bulk, where both $\eta$ and the field vanish, gives

$$\frac{D(t)^2}{2\varepsilon_{\rm Si}}=\int_0^{\eta_s}p\,d\eta=\frac25C\eta_s^{5/2},\qquad \eta_s=\left[\frac{5D(t)^2}{4\varepsilon_{\rm Si}C}\right]^{2/5}. \tag{36}$$

The band bending $\eta_s$ varies as $|D(t)|^{4/5}$. For $m_h=0.6\,m_0$ and relative permittivity 11.7, it is 0.33 eV at $10^{-7}$ A/cm² before trapping. The main charge raises $|D(t)|$ by about 12%, which adds 30 mV to $|\Delta V_-|$. Quantum confinement of the holes is left out. It moves them away from the surface and can increase the drop by some tens of per cent, so this is only an estimate of size.

With a positive gate, the displacement at the metal rises by $|Q|$. For an assumed screening length of 0.05 nm and vacuum permittivity in the metal, the extra drop is $0.543\times0.05=0.027$ V, which adds to $\Delta V_+$. With both drops included, the extraction returns $3.13\times10^{12}$ electrons/cm² at 9.06 nm. The charge is 4% too large, and the centroid is off by 0.06 nm.

**Image force.** An image potential energy $-e^2/(16\pi\varepsilon_{\rm opt}x)$, with $\varepsilon_{\rm opt}=3\varepsilon_0$, raises the gate current by a factor of 4.7 at the field that gave $10^{-7}$ A/cm² without it. At a fixed current of $10^{-7}$ A/cm², $\Delta V_-$ changes by less than 0.001 mV; at $10^{-8}$ A/cm² the change is about 0.002 mV. The current scale is altered greatly and the shift hardly at all, as the argument of Part I requires.

**Wave reflection.** Charge beyond the exit can reflect part of the outgoing wave, which WKB omits. The step calculation described above, repeated with the main charge at nine fields between 4.9 and 5.8 MV/cm, gives a change of $\ln T$ worth at most 1.2 mV. Most of this comes from the plane wave that ends the calculation in a sloping potential. With the outgoing Airy wave of a uniform field in its place, the change is about 0.3 mV. The conversion used the mean slope of the gate curve, $\ln100/(12.35-10.85)=3.1$ per volt. Coherent reflection from the far interface is not included. Its neglect assumes that electrons scatter in the film before they could return.

**Lateral variation.** Suppose that the charge varies from place to place, in patches much wider than the film is thick, with Gaussian spread and the same depth profile. The local shift then has a standard deviation $\sigma_V$. Where $\ln J$ is nearly linear in $V$ with slope $\beta$, averaging the current multiplies it by $\exp(\beta^2\sigma_V^2/2)$. The voltage at fixed current falls by

$$\delta V=\frac{\beta\sigma_V^2}{2}. \tag{37}$$

For a 10% spread, $\sigma_V=0.054$ V in $\Delta V_+$. The curve for silicon injection has $\beta=\ln100/(9.07-8.12)\approx4.8$ per volt, so $\delta V\approx7$ mV. Averaging the computed current over the Gaussian gives the same size, 6.8 mV. The regions with less trapped electron charge carry more current and pull the result toward their smaller shift.

Equation (37) does not cover the graininess of the charge itself. At $3\times10^{12}$ cm⁻² the trapped electrons are about 6 nm apart, which is comparable with the exit distance. The current favours the gaps between them, so both shifts are smaller than for a smooth sheet. For point charges at random positions, with the WKB current evaluated locally at each point of the plane, the reduction in the example is about 5%. It falls below 1% if the charges are evenly spaced in the plane. The extracted charge is then too small by a similar fraction, while the centroid changes little.

**Trapping during reading.** At $10^{-7}$ A/cm², a reading of 0.1 s passes $J\times0.1\ \text{s}/e=6.2\times10^{10}$ electrons/cm². If every one were trapped, the charge would grow by 2% of the main charge. At $10^{-6}$ A/cm² for the same time the bound is ten times larger. It does not cover electrons that escape from traps during the reading.

### The example beside real gate stacks

The example describes a thick Al₂O₃ film of the kind that can be studied in a test capacitor or transistor. It is far thicker than the high-k layer of a modern logic transistor, which is a few nanometres thick. Such a layer leaves no room for two exit distances of about 6 nm, so the formulas should not be carried over to it. The stress in the example is also severe. At $10^{-7}$ A/cm² the largest fields after trapping are 5.8 MV/cm in the Al₂O₃ and 13 MV/cm in the SiO₂. The field in the Al₂O₃ is close to the breakdown field of many deposited films, and thick SiO₂ breaks down at very roughly 10 MV/cm. A 1 nm layer may survive a higher field for a short time, but the reading itself could create new charge. With a negative gate, holes can also tunnel from the silicon, where the field is highest. If their barrier in the Al₂O₃ is near 3 eV, their current can equal or far exceed the electron current from the gate. A WKB estimate with a 4.6 eV barrier in the SiO₂ and hole masses of 0.25 to 0.5 $m_0$ in the Al₂O₃ gives $10^{-5}$ to $10^{-8}$ A/cm² at the field that draws $10^{-7}$ A/cm² of electrons. It is tens of times larger or more after trapping, because the trapped electrons raise the field at the silicon. The example leaves this current out, so in a real stack it must be ruled out before $\Delta V_-$ is used. Real high-k films also contain traps that can carry current or exchange electrons during a sweep. Trapping during a single reading of 0.1 s at $10^{-7}$ A/cm² can add up to 2% to the charge, and a longer sweep or a larger current can add more. The electrode drops change the extracted charge by roughly 4%, or by 5 to 6% when the confinement of the holes is included. A trap-assisted current breaks the link between current and injector field, and this model sets no limit on the resulting error. The extraction can serve as an estimate of the charge in the interior of the film where electron tunnelling at the injector is established independently, repeated readings agree, and the shifts are parallel within errors small enough to reveal charge in the path. Even then, charge at the electrodes is counted only in small part.
